# Backscattering in a metallic (10,10) nanotube with remote charges

## What I want to show

A carrier sits in one valley of an armchair tube and meets a potential that is smooth on the lattice scale.

1. In the massless subband the amplitude for $k\to-k$ vanishes at every order in the potential.
2. In a subband with transverse wavevector $\kappa$, the Born backscattering weight is
$$\frac{\kappa^2}{k^2+\kappa^2}\,|\hat V(2k)|^2 .$$

Route A works in momentum space and pairs each scattering sequence with its time-reversed partner. Route B works in real space and uses a bilinear quantity that is conserved along the tube.

## Model and conventions

I use a nearest-neighbour honeycomb model, rolled up without curvature corrections. The lattice constant is an assumed $a=$ 0.25 nm and the hopping energy an assumed $\gamma=$ 3 eV. Let $x$ run around the circumference, along $\mathbf a_1+\mathbf a_2$, and $y$ along the axis, parallel to $\mathbf a_1-\mathbf a_2$:
$$\mathbf a_{1,2}=a\left(\tfrac{\sqrt3}{2},\pm\tfrac12\right).$$
An A site in one cell is joined to the B sites in the same cell and in the cells displaced by $-\mathbf a_1$ and $-\mathbf a_2$, so
$$H_{AB}(\mathbf k)=-\gamma\left(1+e^{-i\mathbf k\cdot\mathbf a_1}+e^{-i\mathbf k\cdot\mathbf a_2}\right).$$
At the corner $\mathbf K=(0,4\pi/3a)$ the phases $\mathbf K\cdot\mathbf a_{1,2}$ are $\pm2\pi/3$, and the bracket is zero. With $\mathbf k=\mathbf K+\mathbf q$, the linear term is
$$H_{AB}=-i\hbar v\,(q_x+iq_y),\qquad \hbar v=\tfrac{\sqrt3}{2}a\gamma .$$
I order the components as (B, A) and absorb the factor $-i$ into the phase of the A component. Then
$$H_0=\hbar v\,(\sigma_xq_x+\sigma_yq_y).$$
At the opposite corner, time reversal of the lattice gives $H_0'=\hbar v(-\sigma_xq_x+\sigma_yq_y)$. Since $\sigma_yH_0'\sigma_y=H_0$ and a scalar potential is unchanged by this transformation, one valley suffices.

The circumference vector is $10(\mathbf a_1+\mathbf a_2)$, and $\mathbf K$ has no component along it. The envelope is therefore periodic in $x$:
$$q_x=\kappa_m=\frac mR,\qquad L=2\pi R=10\sqrt3\,a,\qquad m=0,\pm1,\dots$$
The subband $m=0$ is massless. In this model $R=$ 0.689 nm, $\hbar v=$ 0.650 eV nm, and the subbands $m=\pm1$ start at $\hbar v/R=$ 0.942 eV.

For $E>0$ a plane wave with $\mathbf q=(\kappa,k)$ has the spinor
$$s(\kappa,k)=\frac1{\sqrt2}\begin{pmatrix}1\\e^{i\theta}\end{pmatrix},\qquad e^{i\theta}=\frac{\kappa+ik}{\sqrt{\kappa^2+k^2}} .$$
I take $k>0$ for the incoming wave, which then moves towards $+y$.

### The remote charges

I place a charge $-e$ at an assumed distance $D_1=$ 3 nm from the tube axis and a compensating charge $+e$ on the same ray at an assumed $D_2=$ 6 nm. The surroundings have an assumed uniform relative permittivity $\epsilon_r=$ 4, and I leave out screening by the tube's own carriers. The electron's potential energy on the tube is
$$V(x,y)=C\left(\frac1{\rho_1}-\frac1{\rho_2}\right),\quad \rho_j^2=D_j^2+R^2-2D_jR\cos\frac xR+y^2,\quad C=\frac{e^2}{4\pi\epsilon_0\epsilon_r}.$$
The compensating charge makes $V$ fall as $|y|^{-3}$, so $V$ is integrable along the axis. My Fourier convention is
$$\hat V_m(q)=\frac1L\int_0^L\!dx\int_{-\infty}^{\infty}\!dy\;V(x,y)\,e^{-imx/R-iqy},$$
and $\hat V$ without an index means $m=0$. The axial integral of $1/\rho_j$ gives $2K_0(|q|\rho_j)$, with $\rho_j$ taken at $y=0$. The addition theorem for Bessel functions then does the angular integral:
$$\hat V_m(q)=2C\,I_m(|q|R)\left[K_m(|q|D_1)-K_m(|q|D_2)\right].$$

Transfer between valleys needs a wavevector $2\mathbf K$ plus a reciprocal-lattice vector. The three shortest of these have length $4\pi/3a$. One lies along the axis and has $m=0$. The other two have $m=\pm10$ and an axial component of magnitude $2\pi/3a$.

I compare them with the intravalley component $\hat V(2k)$ at an assumed energy $E=$ 0.2 eV in the massless subband, where $k=E/\hbar v=$ 0.308 nm⁻¹. The ratios are 2.5 × 10⁻¹⁸ for the axial vector and 3.8 × 10⁻¹² for each of the other two. I therefore set the valley coupling to zero in the model, and I take $V$ as equal on the A and B sites of a cell. The potential becomes $V(x,y)$ times the unit matrix in pseudospin space.

## Route A: pairing the terms of the Born series

### The massless subband

I normalise plane waves on a long axial length $\ell$ with periodic ends. The potential then transfers a wavevector $\mathbf p=(m/R,q)$ with amplitude $w(\mathbf p)=\hat V_m(q)/\ell$. Because $(\boldsymbol\sigma\cdot\mathbf q)^2=q^2$, the free resolvent is
$$g(\mathbf q)=\frac{z+\hbar v\,\boldsymbol\sigma\cdot\mathbf q}{z^2-\hbar^2v^2q^2},\qquad z=E+i\eta,\quad\eta\to0^+ .$$

Let the initial wavevector be $\mathbf i$ and the final one $\mathbf f=-\mathbf i$. The term with $p$ intermediate states is a sum over sequences $\mathbf q_1,\dots,\mathbf q_p$:
$$T^{(p+1)}=\sum w(\mathbf f-\mathbf q_p)\cdots w(\mathbf q_2-\mathbf q_1)\,w(\mathbf q_1-\mathbf i)\;s_f^\dagger\,g(\mathbf q_p)\cdots g(\mathbf q_1)\,s_i .$$
The sum includes every subband, so intermediate states may have any $\kappa_m$.

I pair each sequence with the reversed one, $\mathbf q_j'=-\mathbf q_{p+1-j}$. This is allowed because the set of $\kappa_m$ is symmetric about zero. The potential factors are the same in both sequences. The first factor of the reversed sequence, for example, is
$$w(\mathbf q_1'-\mathbf i)=w(-\mathbf q_p-\mathbf i)=w(\mathbf f-\mathbf q_p),$$
which is the last factor of the original. The interior factors are exchanged in the same way.

For the spinor part I use $\sigma_y\boldsymbol\sigma^T\sigma_y=-\boldsymbol\sigma$, which gives
$$g(-\mathbf q)=\sigma_y\,g(\mathbf q)^T\sigma_y .$$
No complex conjugation enters, so $+i\eta$ keeps its sign. Write $G=g(\mathbf q_p)\cdots g(\mathbf q_1)$. The reversed sequence has the spinor factor
$$s_f^\dagger\,g(-\mathbf q_1)\cdots g(-\mathbf q_p)\,s_i=s_f^\dagger\sigma_yG^T\sigma_ys_i .$$
A number equals its own transpose, and $\sigma_y^T=-\sigma_y$ occurs twice, so this is
$$s_i^T\sigma_y\,G\,\sigma_ys_f^* .$$

Opposite wavevectors have orthogonal spinors, hence $s_f=c\,\sigma_ys_i^*$ with $|c|=1$. It follows that $s_i^T\sigma_y=c\,s_f^\dagger$ and $\sigma_ys_f^*=-c^*s_i$. The reversed factor becomes
$$c\,s_f^\dagger\,G\,(-c^*)\,s_i=-\,s_f^\dagger Gs_i .$$

Each sequence cancels its partner. A sequence that is its own partner has a factor equal to its negative, so that factor is zero. At first order there is no intermediate state, and $s_f^\dagger s_i=0$ does the job. Therefore
$$T^{(p+1)}(-\mathbf i\leftarrow\mathbf i)=0\qquad\text{for every }p\ge0 .$$
In the massless subband $\mathbf i=(0,k)$ and $\mathbf f=(0,-k)$, which is the first statement.

### Where the Berry phase sits

The minus sign has a geometric reading for sequences of positive-energy spinors. I choose the phase convention
$$\tilde s(\theta)=\frac1{\sqrt2}\begin{pmatrix}e^{-i\theta/2}\\e^{i\theta/2}\end{pmatrix},\qquad \tilde s(\theta')^\dagger\tilde s(\theta)=\cos\frac{\theta'-\theta}2 .$$
Here $\tilde s^\dagger\partial_\theta\tilde s=0$, so the spinor acquires no phase along the way. After a full turn, however, $\tilde s(\theta+2\pi)=-\tilde s(\theta)$, which is a Berry phase of $\pi$.

Suppose a sequence turns the wavevector from $\theta_i$ to $\theta_i+\pi$ in steps $\delta_j$. The reversed sequence takes the steps $-\delta_j$ in the opposite order and ends at $\theta_i-\pi$. The products of cosines agree. The end spinors describe the same state but differ by a full turn, hence by the factor $-1$. The two time-reversed paths thus interfere with a relative phase $\pi$.

### The massive subband

For $\kappa\ne0$ I look at $(\kappa,k)\to(\kappa,-k)$. These wavevectors are not opposite, so the pairing above does not apply. The spinor angles are $\theta$ and $-\theta$, and
$$\left|s(\kappa,-k)^\dagger s(\kappa,k)\right|^2=\left|\frac{1+e^{2i\theta}}2\right|^2=\cos^2\theta=\frac{\kappa^2}{k^2+\kappa^2}.$$
The transverse wavevector does not change, so the potential enters through its $m=0$ harmonic. Since $V$ is real, $|\hat V(-2k)|=|\hat V(2k)|$, and the Born matrix element $M$ obeys
$$\ell^2|M|^2=\frac{\kappa^2}{k^2+\kappa^2}\,|\hat V(2k)|^2 .$$
This is the second statement.

To get a reflection probability I use the golden rule. The group velocity is $v_g=vk/\sqrt{k^2+\kappa^2}$, and the density of final states near $-k$ is $\ell/(2\pi\hbar v_g)$. Dividing the rate by the attempt frequency $v_g/\ell$ gives
$$\mathcal R_B=\frac{\ell^2|M|^2}{(\hbar v_g)^2}=\frac{\kappa^2}{k^2}\,\frac{|\hat V(2k)|^2}{(\hbar v)^2}.$$

## Route B: a conserved bilinear form

### The conservation law

Now I keep the wave equation in real space. With $\varepsilon=E/\hbar v$ and $U=V/\hbar v$,
$$-i(\sigma_x\partial_x+\sigma_y\partial_y)\psi=(\varepsilon-U)\psi .$$
Multiplying by $i\sigma_y$ and using $\sigma_y\sigma_x=-i\sigma_z$ gives an evolution equation along the axis:
$$\partial_y\psi=i(\varepsilon-U)\sigma_y\psi+i\sigma_z\partial_x\psi .$$

For two solutions $\psi,\phi$ at the same energy I define, without complex conjugation,
$$B(y)=\int_0^L\psi^T\phi\,dx .$$
In $\partial_y(\psi^T\phi)$ the terms with $\varepsilon-U$ combine into $\psi^T(\sigma_y^T+\sigma_y)\phi=0$. What remains is $i\,\partial_x(\psi^T\sigma_z\phi)$, whose integral around the circumference vanishes. So $B$ does not depend on $y$, whatever the shape of $V(x,y)$.

### The massless subband

I apply this with $\phi=\psi$, where $\psi$ is the full scattering state for a wave arriving from the left in the subband $m=0$. Put $u_\pm=(1,\pm i)^T/\sqrt2$. These are the spinors of the right- and left-moving massless waves, and
$$u_+^Tu_+=u_-^Tu_-=0,\qquad u_+^Tu_-=1 .$$

First let $E<\hbar v/R$, so that the other subbands are evanescent in the leads. Far to the left $\psi=e^{iky}u_++r\,e^{-iky}u_-$, hence $B=2rL$. Far to the right $\psi=t\,e^{iky}u_+$, hence $B=0$. Conservation gives
$$r=0 .$$
For real $V$ the current is conserved too, so $|t|=1$.

At higher energies more reflected waves appear. The integral over $x$ couples a wave with $\kappa$ to one with $-\kappa$. For two waves that travel in the same direction,
$$s(\kappa,k)^Ts(-\kappa,k)=\tfrac12\left(1-e^{i\theta}e^{-i\theta}\right)=0,$$
and the same holds with $-k$ in both. The extra waves contribute nothing to $B$ on either side, and $r=0$ stands for the return into the massless subband. Conversion into other subbands is then open, so $|t|=1$ no longer follows.

### The massive subband

Next I let $\psi$ be the full solution and $\phi$ a solution without the potential. The two terms no longer cancel, and
$$B(\infty)-B(-\infty)=i\int\!\!\int U\,\psi^T\sigma_y\phi\,dx\,dy .$$
The incoming wave is $e^{i\kappa x+iky}s(\kappa,k)$, and $r$ is the amplitude of the reflected wave $e^{i\kappa x-iky}s(\kappa,-k)$. As a probe I take
$$\phi=e^{-i\kappa x+iky}s(-\kappa,k).$$
By the rule just found, $\phi$ has zero product with the incoming wave and with the transmitted waves. It does pick out the reflected wave:
$$s(\kappa,-k)^Ts(-\kappa,k)=\tfrac12\left(1-e^{-2i\theta}\right)=i\,e^{-i\theta}\sin\theta .$$
The left side of the identity is therefore $-rL\,i\,e^{-i\theta}\sin\theta$.

To first order I replace $\psi$ on the right side by the incoming wave. The spinor product is
$$s(\kappa,k)^T\sigma_y\,s(-\kappa,k)=i\cos\theta,$$
so the right side is $-L\cos\theta\,\hat V(-2k)/\hbar v$. Solving for $r$,
$$r=-i\,e^{i\theta}\cot\theta\;\frac{\hat V(-2k)}{\hbar v},\qquad |r|^2=\frac{\kappa^2}{k^2}\,\frac{|\hat V(2k)|^2}{(\hbar v)^2}.$$
This is $\mathcal R_B$ from Route A. Multiplying by $(\hbar v_g)^2$ returns the weight $\kappa^2|\hat V(2k)|^2/(k^2+\kappa^2)$.

## Numbers for the model tube

For the subband $m=1$, $\kappa=1/R=$ 1.45 nm⁻¹. I evaluate the pair of remote charges at three assumed axial wavevectors.

| $k$ (nm⁻¹) | $\kappa^2/(k^2+\kappa^2)$ | $\lvert\hat V(2k)\rvert$ (eV nm) | $\mathcal R_B$ for $m=1$ | reflection into $m=0$ from $m=0$ |
|---|---|---|---|---|
| 0.5 | 0.894 | 0.0271 | 0.0146 | 0 |
| 1 | 0.678 | 0.00137 | 9.39 × 10⁻⁶ | 0 |
| 1.5 | 0.483 | 8.76 × 10⁻⁵ | 1.70 × 10⁻⁸ | 0 |

Two factors reduce $\mathcal R_B$ down the table: the potential component $\hat V(2k)$ falls, and so does $\kappa^2/k^2$. The zeros in the last column do not depend on the distance or strength of the charges. In the Boltzmann picture, at energies below $\hbar v/R$, these charges contribute nothing to momentum relaxation within the model: the one available change of direction has zero amplitude.

## What each route assumes

**Both routes** take the linear Hamiltonian $H_0$, a static potential proportional to the unit matrix in pseudospin space, no coupling between valleys, and periodic boundary conditions with $\kappa_m$ symmetric about zero. The Born weight also assumes that first order in $V$ suffices.

**Route A** assumes an expansion in powers of $V$. It proves that each order vanishes; the statement about the full amplitude follows if the series converges. In return, the pairing shows the interference directly, and it used just $\mathbf f=-\mathbf i$. It therefore also forbids $(\kappa,k)\to(-\kappa,-k)$ in the massive subbands, while $(\kappa,k)\to(\kappa,-k)$ remains allowed.

**Route B** assumes no expansion for the massless subband. It needs plane waves far from the charges, which the $|y|^{-3}$ tail permits, and an energy away from the subband edges, so that each lead wave either propagates or decays.

Two changes of premise show what the shared assumptions carry.

*Unequal sites.* Add a term $\hbar v\,U_z(y)\,\sigma_z$, which has opposite signs on A and B. The evolution equation gains $U_z\sigma_x\psi$, and with $\phi=\psi$
$$\partial_yB=2U_z\int_0^L\psi^T\sigma_x\psi\,dx .$$
To first order $\psi=e^{iky}u_+$, and $u_+^T\sigma_xu_+=i$. Hence $-2rL=2iL\,\hat U_z(-2k)$, or
$$r=-i\,\hat U_z(-2k).$$
The massless subband now reflects at first order.

*Axial magnetic flux.* A flux of $\varphi$ flux quanta $h/e$ through the tube shifts the wavevectors to $\kappa_m=(m+\varphi)/R$ in a suitable sign convention. The set is then no longer symmetric about zero for general $\varphi$, and the former massless subband has $\kappa=\varphi/R$. Its Born weight factor becomes
$$\frac{\varphi^2}{\varphi^2+k^2R^2}.$$
For an assumed $\varphi=$ 0.1 and the axial wavevector $k=$ 0.308 nm⁻¹ used above, this factor is 0.182.